\section*{Three-peaked histogram of a random telegraph pixel}

\subsection*{1. Premises and conventions}

A pixel is read twice in the dark, with spacing $T$. No signal charge is transferred between the two samples. The reading is the second sample minus the first.

\begin{itemize}
\item \textbf{Trap.} One trap acts on the source follower of the pixel. Its state is $s=0$ (empty) or $s=1$ (filled).
\item \textbf{Rates.} An empty trap captures at the constant rate $1/t_c$, a filled trap emits at the constant rate $1/t_e$. The rates depend on the present state and not on earlier history.
\item \textbf{Stationarity.} The bias is constant, and has been so for long enough that the occupancy has its stationary value $p$ at the first sample.
\item \textbf{Output.} The sampled voltage is $V=V_0+a\,s+n$. The level $V_0$ is the same in both samples. The sign of $a$ is left free, and $A=|a|>0$ is the step height.
\item \textbf{Sampling.} Each sample is instantaneous, so it catches the trap in one definite state.
\item \textbf{Other noise.} The terms $n_1,n_2$ are Gaussian with mean zero and standard deviation $\sigma_1$, independent of each other and of the trap.
\end{itemize}

With these conventions the reading is
\begin{equation}
D=V_2-V_1=a\,(s_2-s_1)+(n_2-n_1).
\end{equation}
The level $V_0$ cancels. The difference $s_2-s_1$ takes the values $-1,0,+1$, so the trap part of $D$ takes the values $-A,0,+A$. It remains to find their probabilities.

\subsection*{2. Relaxation of the occupancy}

Let $u(t)$ be the probability that the trap is filled at time $t$. Capture adds to it from the empty state and emission removes from it:
\begin{equation}
\frac{du}{dt}=\frac{1-u}{t_c}-\frac{u}{t_e}
=\frac{1}{t_c}-u\left(\frac{1}{t_c}+\frac{1}{t_e}\right).
\end{equation}
Define the relaxation time by
\begin{equation}
\frac1\tau=\frac1{t_c}+\frac1{t_e}.
\end{equation}
Setting $du/dt=0$ gives the stationary occupancy
\begin{equation}
p=\frac{\tau}{t_c}=\frac{t_e}{t_c+t_e},\qquad
1-p=\frac{\tau}{t_e}=\frac{t_c}{t_c+t_e}.
\end{equation}
Since $1/t_c=p/\tau$, the rate equation becomes
\begin{equation}
\frac{du}{dt}=\frac{p-u}{\tau}.
\end{equation}
The deviation $u-p$ therefore obeys $d(u-p)/dt=-(u-p)/\tau$, with the solution
\begin{equation}
u(t)=p+\left[u(0)-p\right]e^{-t/\tau}.
\end{equation}

Two starting states are needed. Put the first sample at $t=0$.

Start empty, $u(0)=0$:
\begin{equation}
P(s_2=1\,|\,s_1=0)=p\left(1-e^{-T/\tau}\right).
\end{equation}
Start filled, $u(0)=1$, and take the complement $1-u(T)$:
\begin{equation}
P(s_2=0\,|\,s_1=1)=(1-p)\left(1-e^{-T/\tau}\right).
\end{equation}
These probabilities include every number of intermediate switches, because the rate equation follows the state through all of them.

\subsection*{3. Weights of the three lines}

The first sample finds the trap empty with probability $1-p$ and filled with probability $p$. Multiplying by the conditional probabilities,
\begin{align}
P(0\to1)&=(1-p)\,p\left(1-e^{-T/\tau}\right),\\
P(1\to0)&=p\,(1-p)\left(1-e^{-T/\tau}\right).
\end{align}
The two are equal. Exchanging the sign of $a$ exchanges the two lines and leaves the weights unchanged. Hence the trap part of $D$ equals $+A$ with probability $q$, $-A$ with probability $q$, and $0$ with probability $1-2q$, where
\begin{equation}
\boxed{\,q=p(1-p)\left(1-e^{-T/\tau}\right)\,}
\end{equation}

\textbf{Bound.} From $p(1-p)=\tfrac14-(p-\tfrac12)^2$ follows $q<\tfrac14$ for finite $T$. The central line thus has weight $1-2q>\tfrac12$ and outweighs each side line. At fixed $T/\tau$ the side lines are strongest for $p=\tfrac12$.

\textbf{Short spacing.} For $T/\tau\to0$, expansion of the exponential gives
\begin{equation}
\frac{q}{T}\to\frac{p(1-p)}{\tau}=\frac{1-p}{t_c}=\frac{1}{t_c+t_e}.
\end{equation}
This is the rate of captures: one per mean cycle of an empty and a filled period.

\textbf{Long spacing.} For $T/\tau\to\infty$, $q\to p(1-p)$. The two samples are then independent draws of the trap state.

\subsection*{4. Half-filled trap: a second route}

For $p=\tfrac12$ the two rates are equal, $1/t_c=1/t_e=1/(2\tau)$. The trap then switches at the same rate from either state, so the number $K$ of switches in $T$ is Poisson distributed with mean $m=T/(2\tau)$, independent of the starting state. The samples differ if $K$ is odd:
\begin{equation}
P(K\ \mathrm{odd})=e^{-m}\sum_{j=0}^{\infty}\frac{m^{2j+1}}{(2j+1)!}
=e^{-m}\sinh m=\frac{1-e^{-2m}}{2}.
\end{equation}
Half of these cases start empty and half start filled. Each side line gets
\begin{equation}
q=\frac{1-e^{-T/\tau}}{4},
\end{equation}
which is the boxed result at $p=\tfrac12$.

\subsection*{5. Histogram with Gaussian noise}

The difference $n_2-n_1$ is Gaussian with variance $\sigma^2=2\sigma_1^2$, since the variances of independent terms add. Write
\begin{equation}
g(x)=\frac{1}{\sigma\sqrt{2\pi}}\,e^{-x^2/(2\sigma^2)} .
\end{equation}
The noise is independent of the trap, so each line is replaced by a copy of $g$ centred on it. The probability density of $D$ is
\begin{equation}
f(x)=(1-2q)\,g(x)+q\,g(x-A)+q\,g(x+A).
\end{equation}
By symmetry the mean is zero. The variance is the sum of the trap and noise parts:
\begin{equation}
\mathrm{Var}\,D=q A^2+q A^2+\sigma^2=2qA^2+\sigma^2 .
\end{equation}

\textbf{A sufficient condition for three maxima.} Compare the density at $A/2$ with that at the line centres. At the midpoint,
\begin{equation}
f(A/2)=g(0)\left[(1-q)\,e^{-A^2/(8\sigma^2)}+q\,e^{-9A^2/(8\sigma^2)}\right].
\end{equation}
At the centres, dropping positive terms gives $f(A)>q\,g(0)$ and $f(0)>(1-2q)\,g(0)>q\,g(0)$. Both exceed $f(A/2)$ if
\begin{equation}
q>(1-q)\,e^{-A^2/(8\sigma^2)}+q\,e^{-9A^2/(8\sigma^2)} .
\end{equation}

Assume this condition. Since $f(0)>f(\pm A/2)$, there is a maximum inside $(-A/2,A/2)$. The slope at $A$ is
\begin{equation}
f'(A)=-\frac{A\,g(0)}{\sigma^2}\left[(1-2q)\,e^{-A^2/(2\sigma^2)}+2q\,e^{-4A^2/(2\sigma^2)}\right]<0 .
\end{equation}
Together with $f(A)>f(A/2)$ this puts a maximum inside $(A/2,A)$. By symmetry there is another inside $(-A,-A/2)$. The side maxima of the density thus lie slightly inward of the line centres $\pm A$, pulled by the tails of the other two components.

\textbf{No fourth maximum.} Let $c_j$ be the centres $-A,0,A$ and $w_j$ their weights. Dividing $f'$ by $-g(x)/\sigma^2$ leaves
\begin{equation}
h(x)=\sum_{j}w_j\,e^{-c_j^2/(2\sigma^2)}\,(x-c_j)\,e^{c_jx/\sigma^2},
\end{equation}
with the same zeros as $f'$. Multiply $h$ by a factor that turns one exponential into $1$, then differentiate twice: that term vanishes and the other two keep linear prefactors. By Rolle's theorem each differentiation lowers the number of real zeros by at most one. Repeat for a second term. A linear function times an exponential remains, with one zero. So $h$ has at most $1+2+2=5$ zeros. Between neighbouring maxima lies a minimum, so four maxima would need seven zeros. The density therefore has three maxima, and by symmetry the central one is at $x=0$.

\subsection*{6. Finding $\tau$ and $p$ from two spacings}

One histogram gives $q$, a combination of $p$ and $\tau$. A second histogram at twice the spacing, under the same bias, gives the side weight $q_2$ and separates them. From $1-(e^{-T/\tau})^2=(1-e^{-T/\tau})(1+e^{-T/\tau})$,
\begin{equation}
\rho=\frac{q_2}{q}=1+e^{-T/\tau}
\quad\Rightarrow\quad
\tau=-\frac{T}{\ln(\rho-1)},\qquad
p(1-p)=\frac{q}{2-\rho}.
\end{equation}
The last relation fixes $p$ up to the exchange $p\leftrightarrow1-p$, because the weights are unchanged by it at fixed $\tau$.

\subsection*{7. Illustration: half-filled trap in a cooled sensor}

Model sensor at $\Theta=$ 240 K, with $p=$ 0.5 and sample spacing $T=$ 10 $\mu$s. The emission time is assumed to be thermally activated,
\begin{equation}
t_e=t_0\,e^{E/(k_B\Theta)},
\end{equation}
with assumed prefactor $t_0=$ 10 ps and assumed activation energy $E=$ 0.3 eV. The step $A=$ 0.2 mV and the noise per sample $\sigma_1=$ 0.025 mV are also assumed. All results below belong to this model.

\textbf{Times.} The activation law gives $t_e=$ 19.9 $\mu$s. From $1-p=\tau/t_e$,
\begin{equation}
\tau=(1-p)\,t_e ,
\end{equation}
so $\tau=$ 9.97 $\mu$s and $T/\tau=$ 1.00.

\textbf{Weights.} The boxed result gives $q=$ 0.158 for each side line and $1-2q=$ 0.683 for the central one. Among 1000 readings the expected numbers are:

\begin{center}
\begin{tabular}{lccc}
Trap part of $D$ & $-A$ & $0$ & $+A$\\
\hline
Expected readings & 158.3 & 683.4 & 158.3
\end{tabular}
\end{center}

\textbf{Shape.} The noise of the difference is $\sigma=\sqrt2\,\sigma_1=$ 0.0354 mV. The right side of the condition for three maxima is 0.0154, below $q$. The histogram density has three peaks.

\textbf{Spread.} The trap alone contributes a standard deviation $A\sqrt{2q}=$ 0.113 mV. With the Gaussian noise the total is
\begin{equation}
\sqrt{2qA^2+\sigma^2}=\text{0.118 mV}.
\end{equation}

\textbf{Second spacing.} At twice the spacing the model gives $q_2=$ 0.216. The ratio $\rho=$ 1.37 returns $\tau=$ 9.97 $\mu$s, the value used at the start.